**First burial of an adatom under a uniform surfactant layer**

The program tests that an adatom with diffusion coefficient $D$ and constant exchange rate $k$ is first buried at distance $r$ with probability per area $p(r)=K_0(r/\lambda)/(2\pi\lambda^2)$, where $\lambda=\sqrt{D/k}$. It asserts that the time integral of the decaying diffusion cloud agrees with this formula, and that the normalization, moments, tail, Fourier transform and projection follow from it. A random walk of 40000 atoms and a lattice master equation test the continuum result from the hopping rules. Finite differences test the loss to absorbing steps before the first burial, and a two-state moment system tests the spreading caused by return to the top. For rough parameters of Ge on Sb-covered Si(111) at 600 K, the output gives $\lambda=3.5$ nm and a mean burial distance of 5.5 nm. Lattice and continuum differ by at most 0.12 percent between $0.5\lambda$ and $4\lambda$, but by 16 percent of the lattice value at the landing site. The output also shows about 22 returns to the top per monolayer time for an unbound atom, so the formula describes the first burial and not the final position in a full monolayer.

## Verification by program

```python
"""First-burial density of an adatom on a uniform surfactant layer.

Result under test: p(r) = K0(r/lam) / (2 pi lam^2),  lam = sqrt(D/k)
  p    probability per unit area that the first exchange happens at distance r
  D    diffusion coefficient on the layer, <r^2> = 4 D t
  k    constant exchange (burial) rate;  lam  burial length
Example: Ge on Sb-covered Si(111), rough illustrative parameters.
Lengths in nm, times in s, energies in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq
from scipy.special import j0, k0, k1

# ---------- example parameters ----------
spacing = 0.384
hop_barrier, exchange_barrier, return_barrier = 0.5, 0.8, 1.6
prefactor = 1e13
temperature = 600.0
monolayer_time = 60.0
terrace = 100.0
kB = constants.k / constants.e


def rate(barrier, T):
    return prefactor * np.exp(-barrier / (kB * T))


def burial_length(T):
    diffusion = rate(hop_barrier, T) * spacing**2 / 4
    return np.sqrt(diffusion / rate(exchange_barrier, T))


hop = rate(hop_barrier, temperature)
k = rate(exchange_barrier, temperature)
k_return = rate(return_barrier, temperature)
D = hop * spacing**2 / 4
lam = np.sqrt(D / k)


def density(r):
    return k0(r / lam) / (2 * np.pi * lam**2)


def outside(R):
    return R / lam * k1(R / lam)


# ---------- the spreading, decaying cloud solves the balance equation ----------
r_, t_, D_, k_ = sp.symbols("r t D k", positive=True)
cloud = sp.exp(-r_**2 / (4 * D_ * t_) - k_ * t_) / (4 * sp.pi * D_ * t_)
laplacian = sp.diff(r_ * sp.diff(cloud, r_), r_) / r_
residual = sp.diff(cloud, t_) - D_ * laplacian + k_ * cloud
assert sp.simplify(residual / cloud) == 0
survivors = sp.integrate(2 * sp.pi * r_ * cloud, (r_, 0, sp.oo))
assert sp.simplify(survivors - sp.exp(-k_ * t_)) == 0


# ---------- burial density from its definition, k * integral of c dt ----------
def density_by_time(r):
    def integrand(u):          # t = exp(u)/k, so dt = t du
        t = np.exp(u) / k
        return k * np.exp(-r**2 / (4 * D * t) - k * t) / (4 * np.pi * D)
    return quad(integrand, -25, 6, epsabs=0, epsrel=1e-11, limit=400)[0]


time_error = max(abs(density_by_time(x * lam) / density(x * lam) - 1)
                 for x in (0.01, 0.1, 0.5, 1, 2, 4, 8))
assert time_error < 1e-7

# stationary equation away from the origin, and unit flux at the origin
h = 0.01 * lam
low, mid, high = [density_by_time(lam + s * h) for s in (-1, 0, 1)]
lap = (high - 2 * mid + low) / h**2 + (high - low) / (2 * h * lam)
assert abs(lam**2 * lap / mid - 1) < 1e-3
r_small, h = 0.01 * lam, 0.0002 * lam
slope = (density_by_time(r_small + h) - density_by_time(r_small - h)) / (2 * h)
assert abs(-2 * np.pi * r_small * lam**2 * slope - 1) < 1e-3

# near and far forms
near = (np.log(2 / 0.01) - np.euler_gamma) / (2 * np.pi * lam**2)
far = np.sqrt(np.pi / 20) * np.exp(-10) / (2 * np.pi * lam**2)
assert abs(density_by_time(0.01 * lam) / near - 1) < 1e-3
assert abs(density_by_time(10 * lam) / far - 1) < 0.02


# ---------- moments, tail, transform and projection by quadrature ----------
def plane_integral(weight, start=0.0):
    def f(x):
        return 2 * np.pi * x * lam**2 * density(x * lam) * weight(x * lam)
    return quad(f, start, 40, epsabs=1e-12, epsrel=1e-10, limit=400)[0]


norm = plane_integral(lambda r: 1.0)
mean_distance = plane_integral(lambda r: r)
mean_square = plane_integral(lambda r: r**2)
assert abs(norm - 1) < 1e-7
assert abs(mean_distance / (np.pi * lam / 2) - 1) < 1e-7
assert abs(mean_square / (4 * lam**2) - 1) < 1e-7
for x in (0.5, 1, 2, 4):
    assert abs(plane_integral(lambda r: 1.0, x) - outside(x * lam)) < 1e-7
for q in (0.5, 1.5, 3.0):
    transform = plane_integral(lambda r: j0(q * r / lam))
    assert abs(transform - 1 / (1 + q**2)) < 1e-6
for x in (0.3, 0.7, 2.0):
    line = 2 * lam * quad(lambda y: density(lam * np.hypot(x, y)), 0, 40,
                          limit=400)[0]
    assert abs(line * 2 * lam / np.exp(-x) - 1) < 1e-6

median = lam * brentq(lambda x: x * k1(x) - 0.5, 0.1, 5)
radius90 = lam * brentq(lambda x: x * k1(x) - 0.1, 0.1, 9)
likely_distance = lam * brentq(lambda x: k0(x) - x * k1(x), 0.1, 3)

# same mean lifetime, but no spread of lifetimes: a Gaussian
fixed_life_tail = quad(lambda x: x / 2 * np.exp(-x**2 / 4), 4, 40)[0]
fixed_life_square = quad(lambda x: x**3 / 2 * np.exp(-x**2 / 4), 0, 40)[0]
assert abs(fixed_life_square - mean_square / lam**2) < 1e-6
assert outside(4 * lam) > 2 * fixed_life_tail

# ---------- random walk with burial, on the triangular lattice ----------
rng = np.random.default_rng(7)
neighbours = np.array([(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)])
walkers = 40000
active = np.zeros((walkers, 2), dtype=int)
finished = []
bury_chance = k / (k + hop)
while len(active):
    buried = rng.random(len(active)) < bury_chance
    if buried.any():
        finished.append(active[buried])
        active = active[~buried]
    active = active + neighbours[rng.integers(0, 6, len(active))]
ends = np.concatenate(finished)
walk_r = spacing * np.hypot(ends[:, 0] + ends[:, 1] / 2,
                            np.sqrt(3) / 2 * ends[:, 1])
walk_tail = {x: np.mean(walk_r > x * lam) for x in (1, 2, 4)}
for x, fraction in walk_tail.items():
    # sampling error up to 0.0025, plus graininess of sites at the circle
    assert abs(fraction - outside(x * lam)) < 0.015

# ---------- lattice master equation, solved on a large periodic patch ----------
N = 400
kernel = np.zeros((N, N))
for i, j in neighbours:
    kernel[i % N, j % N] += 1 / 6
site_prob = np.fft.ifft2(k / (k + hop * (1 - np.fft.fft2(kernel)))).real
index = np.fft.fftfreq(N, 1 / N)
n1, n2 = np.meshgrid(index, index, indexing="ij")
X, Y = spacing * (n1 + n2 / 2), spacing * np.sqrt(3) / 2 * n2
R = np.hypot(X, Y)
cell = np.sqrt(3) / 2 * spacing**2
assert abs(np.sum(site_prob * R**2) / (4 * lam**2) - 1) < 1e-4
assert abs(np.sum(site_prob * X**2) / np.sum(site_prob * Y**2) - 1) < 1e-4
zone = (R > 0.5 * lam) & (R < 4 * lam)
lattice_error = np.max(np.abs(site_prob[zone] / (cell * density(R[zone])) - 1))
assert lattice_error < 0.01
origin_lattice = site_prob[0, 0]
origin_continuum = 1 - outside(np.sqrt(cell / np.pi))
assert abs(origin_lattice / origin_continuum - 1) < 0.35

# ---------- neglected: capture by absorbing steps ----------
width = terrace / lam
points = 4000
dx = width / (points + 1)
bands = np.zeros((3, points))
bands[0, 1:] = bands[2, :-1] = -1 / dx**2
bands[1] = 2 / dx**2 + 1
burial_chance = solve_banded((1, 1), bands, np.ones(points))
step_numeric = 1 - np.sum(burial_chance) * dx / width
step_loss = 2 / width * np.tanh(width / 2)
assert abs(step_numeric - step_loss) < 1e-4

# ---------- neglected: return of buried atoms to the top ----------
# moments (top count, buried count, top r^2, buried r^2); units k = D = 1
back, duration = 1e-3, 5000.0
moments = np.array([[-1, back, 0, 0], [1, -back, 0, 0],
                    [4, 0, -1, back], [0, 0, 1, -back]])
state = expm(moments * duration) @ np.array([1.0, 0, 0, 0])
assert abs((state[2] + state[3]) / (4 * (1 + back * duration)) - 1) < 3e-3
returns_monolayer = k_return * monolayer_time
rms_monolayer = 2 * lam * np.sqrt(1 + returns_monolayer)

# ---------- neglected: other atoms, desorption, barrier uncertainty ----------
floating = 1 / (monolayer_time * k)
floating_near = floating * np.pi * (2 * lam)**2 / cell
crowding_coverage = cell / (np.pi * lam**2)
crowding_time = crowding_coverage * monolayer_time
margin = 0.3
desorb_ratio = rate(exchange_barrier + margin, temperature) / k
desorb_loss = desorb_ratio / (1 + desorb_ratio)
barrier_shift = 0.05
length_factor = np.exp(barrier_shift / (2 * kB * temperature))
shifted = np.sqrt(hop * spacing**2 / 4
                  / rate(exchange_barrier + barrier_shift, temperature))
assert abs(shifted / lam / length_factor - 1) < 1e-10
assert burial_length(500) > burial_length(600) > burial_length(700)

# ---------- output ----------
print(f"site spacing: {spacing:.3f} nm")
print(f"hop barrier: {hop_barrier:.2f} eV")
print(f"exchange barrier: {exchange_barrier:.2f} eV")
print(f"return barrier: {return_barrier:.2f} eV")
print(f"prefactor of every rate: {prefactor:.1e} 1/s")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {kB * temperature:.5f} eV")
print(f"time per monolayer: {monolayer_time:.0f} s")
print(f"step spacing: {terrace:.0f} nm")
print(f"total hop rate: {hop:.3e} 1/s")
print(f"exchange rate k: {k:.3e} 1/s")
print(f"mean time on top: {1e6 / k:.3f} us")
print(f"mean number of hops: {hop / k:.1f}")
print(f"D: {D:.3e} nm2/s = {D * 1e-14:.3e} cm2/s")
print(f"burial length: {lam:.3f} nm = {lam / spacing:.2f} spacings")
for x in (0.5, 1, 2, 4):
    print(f"r = {x} lam: density {density(x * lam):.3e} 1/nm2, "
          f"buried beyond {outside(x * lam):.4f}")
print(f"most likely distance: {likely_distance:.3f} nm")
print(f"median distance: {median:.3f} nm")
print(f"mean distance: {mean_distance:.3f} nm")
print(f"rms distance: {np.sqrt(mean_square):.3f} nm")
print(f"radius holding 90 percent: {radius90:.3f} nm")
print(f"fixed lifetime, buried beyond 4 lam: {fixed_life_tail:.4f}")
print(f"time integral against K0, worst relative error: {time_error:.1e}")
print(f"random walkers: {walkers}")
for x, fraction in walk_tail.items():
    print(f"random walk, buried beyond {x} lam: {fraction:.4f}")
print(f"lattice deviation, 0.5 to 4 lam: {100 * lattice_error:.3f} percent")
print(f"buried at landing site, lattice: {origin_lattice:.5f}")
print(f"buried at landing site, continuum: {origin_continuum:.5f}")
print(f"absorbed by steps before first burial: {100 * step_loss:.2f} percent")
print(f"floating adatoms per site, before first burial: {floating:.2e}")
print(f"others within 2 lam, before first burial: {floating_near:.2e}")
print(f"desorption barrier above exchange, assumed: {margin:.2f} eV")
print(f"desorption loss before first burial: {100 * desorb_loss:.3f} percent")
print(f"exchange barrier shift tried: {barrier_shift:.2f} eV")
print(f"burial length changes by factor: {length_factor:.3f}")
print(f"coverage with one buried atom within lam: {crowding_coverage:.2e} ML")
print(f"time to reach that coverage: {crowding_time:.3f} s")
print(f"return rate: {k_return:.3e} 1/s")
print(f"mean time buried before return: {1 / k_return:.3f} s")
print(f"returns before crowding: {k_return * crowding_time:.4f}")
print(f"returns per monolayer time: {returns_monolayer:.2f}")
print(f"rms distance after that time, unbound: {rms_monolayer:.1f} nm")
for T in (500, 700):
    print(f"{T} K: burial length {burial_length(T):.3f} nm, returns per "
          f"monolayer time {rate(return_barrier, T) * monolayer_time:.3g}")
print("checks complete")
```

Printed output:

```
site spacing: 0.384 nm
hop barrier: 0.50 eV
exchange barrier: 0.80 eV
return barrier: 1.60 eV
prefactor of every rate: 1.0e+13 1/s
temperature: 600 K
thermal energy: 0.05170 eV
time per monolayer: 60 s
step spacing: 100 nm
total hop rate: 6.312e+08 1/s
exchange rate k: 1.907e+06 1/s
mean time on top: 0.524 us
mean number of hops: 331.0
D: 2.327e+07 nm2/s = 2.327e-07 cm2/s
burial length: 3.493 nm = 9.10 spacings
r = 0.5 lam: density 1.206e-02 1/nm2, buried beyond 0.8282
r = 1 lam: density 5.491e-03 1/nm2, buried beyond 0.6019
r = 2 lam: density 1.485e-03 1/nm2, buried beyond 0.2797
r = 4 lam: density 1.455e-04 1/nm2, buried beyond 0.0499
most likely distance: 2.079 nm
median distance: 4.392 nm
mean distance: 5.487 nm
rms distance: 6.987 nm
radius holding 90 percent: 11.229 nm
fixed lifetime, buried beyond 4 lam: 0.0183
time integral against K0, worst relative error: 6.7e-16
random walkers: 40000
random walk, buried beyond 1 lam: 0.6029
random walk, buried beyond 2 lam: 0.2766
random walk, buried beyond 4 lam: 0.0484
lattice deviation, 0.5 to 4 lam: 0.120 percent
buried at landing site, lattice: 0.00689
buried at landing site, continuum: 0.00578
absorbed by steps before first burial: 6.99 percent
floating adatoms per site, before first burial: 8.74e-09
others within 2 lam, before first burial: 1.05e-05
desorption barrier above exchange, assumed: 0.30 eV
desorption loss before first burial: 0.301 percent
exchange barrier shift tried: 0.05 eV
burial length changes by factor: 1.622
coverage with one buried atom within lam: 3.33e-03 ML
time to reach that coverage: 0.200 s
return rate: 3.636e-01 1/s
mean time buried before return: 2.750 s
returns before crowding: 0.0727
returns per monolayer time: 21.81
rms distance after that time, unbound: 33.4 nm
500 K: burial length 6.241 nm, returns per monolayer time 0.0448
700 K: burial length 2.308 nm, returns per monolayer time 1.81e+03
checks complete
```
